Speckle Contrast of a One-Beamsplitter Pulse Stretcher and Its Best Reflectivity

**The situation**

An excimer laser exposes photoresist with short pulses of partially coherent light. Each pulse leaves a random speckle pattern in the dose, because a finite number of coherence times fits into it. A pulse stretcher sends part of the light around a delay loop, so that one pulse becomes a train of weaker ones. If every member of the train produces a different speckle pattern, the summed dose is smoother. The reflectivity of the beamsplitter fixes how the energy is shared among the members, and the question is which reflectivity gives the smoothest dose.

The beamsplitter reflects a fraction R of the energy and transmits T = 1 − R, without loss. The reflected part of the input leaves at once. The transmitted part enters the loop, travels for a delay τ and returns to the beamsplitter, where a fraction T leaves and a fraction R stays for another turn. The loop is lossless too. Contrast means the standard deviation of the dose divided by its mean. One pass alone has contrast C0, and the sum of all passes has contrast C. The result to be derived is

C²/C0² = 4R − 7 + 8/(1 + R),

with its minimum at R = √2 − 1 ≈ 0.414.

**First derivation: adding independent patterns**

Let w_k be the fraction of the input energy that leaves in pass k. The direct reflection gives w_0 = R. Light that leaves after k turns has been transmitted in, reflected k − 1 times and transmitted out:

w_k = T² R^(k−1), k ≥ 1.

For R < 1 the geometric series confirms that all the energy comes out:

Σ w_k = R + T²/(1 − R) = R + (1 − R) = 1.

Write the dose at a point of the resist as W = Σ w_k S_k, where S_k is the pattern of pass k, with mean 1 and variance C0². This form assumes that doses add, with no interference between passes. The mean of W is 1. If the patterns are uncorrelated, the variances add, each multiplied by the square of its weight:

C² = C0² Σ w_k².

The squares form another geometric series, with ratio R²:

Σ w_k² = R² + T⁴/(1 − R²).

Since T⁴ = (1 − R)⁴ and 1 − R² = (1 − R)(1 + R), one factor cancels:

Σ w_k² = R² + (1 − R)³/(1 + R).

Over the common denominator 1 + R the numerator is

R² + R³ + 1 − 3R + 3R² − R³ = 1 − 3R + 4R².

Because (4R − 7)(1 + R) = 4R² − 3R − 7, this numerator equals (4R − 7)(1 + R) + 8. Hence

C²/C0² = 4R − 7 + 8/(1 + R).

The first derivative is 4 − 8/(1 + R)². It vanishes when (1 + R)² = 2, and the root between 0 and 1 is R = √2 − 1. The second derivative, 16/(1 + R)³, is positive on the whole interval, so this is the one minimum.

At both ends the expression equals 1. For R = 0 the whole pulse goes around once and leaves; for R = 1 it never enters the loop. In either case there is a single pattern and nothing to average.

**Second derivation: the duration of the stretched pulse**

The second route starts from the optical field and treats the output as one long pulse. At a fixed point of the resist, let E(t) be a polarized field with circular Gaussian statistics and zero mean. Its average intensity is I(t), and its normalized coherence function is γ, so that

⟨E*(t) E(t′)⟩ = √(I(t) I(t′)) γ(t − t′).

The dose is W = ∫|E|² dt. For circular Gaussian fields the fourth moment splits into pairs:

⟨|E(t)|² |E(t′)|²⟩ = I(t) I(t′) + |⟨E*(t) E(t′)⟩|².

Integrated over both times, the first term is the squared mean of W. The second is therefore the variance:

var W = ∫∫ I(t) I(t′) |γ(t − t′)|² dt dt′.

If I changes little during a coherence time, I(t′) may be replaced by I(t). With τc = ∫|γ(t)|² dt this gives

C0² = τc/T_TIS, T_TIS = (∫I dt)²/∫I² dt.

T_TIS is called the time-integral-square duration.

Now let each pass deliver a Gaussian field that is independent of the fields of all other passes, with the same γ. The sum is again Gaussian. Its mean intensity is the sum of the separate ones, and its coherence function is still γ for slowly varying envelopes. The same formula thus holds with I replaced by the output intensity I_out = R I(t) + G(t), where G is everything that comes out of the loop. G consists of its first member and a copy of itself, delayed by τ and weakened by R:

G(t) = T² I(t − τ) + R G(t − τ).

Let the pulse be shorter than the delay, so that members of the train do not overlap. Put J = ∫I² dt and A = ∫G² dt. When the recursion is squared and integrated, the cross term contains the product I(t − τ) G(t − τ), which is zero without overlap. What remains is

A = T⁴ J + R² A, so A = T⁴ J/(1 − R²).

The cross term between R I and G vanishes for the same reason. The output energy equals the input energy, so the contrasts squared are in the ratio of the integrals of squared intensity:

C²/C0² = (R² J + A)/J = R² + (1 − R)³/(1 + R).

Set u = 1 + R. Then R = u − 1 and 1 − R = 2 − u, and

C²/C0² = (u² − 2u + 1) + (8 − 12u + 6u² − u³)/u
= 4u − 11 + 8/u.

This is the earlier formula, since 4u − 11 = 4R − 7. The minimum follows here by completing a square:

4u + 8/u = (2√u − 2√2/√u)² + 8√2.

The square is zero when u² = 2, that is, R = √2 − 1, and the smallest value is

C²/C0² = 8√2 − 11 ≈ 0.3137, C/C0 ≈ 0.560.

The loop is then worth 1/0.3137 ≈ 3.19 equal independent patterns. The pass energies at the optimum are 0.414, 0.343, 0.142, 0.059, 0.024 and so on.

If the transmitted light leaves first instead, R and T exchange roles throughout. The best reflectivity becomes 2 − √2 ≈ 0.586, with the same contrast.

**What each derivation assumes**

The first derivation needs no Gaussian statistics. Pairwise uncorrelated patterns of equal contrast suffice, provided that interference between passes can be neglected. It gives neither the value of C0 nor the condition for neglecting interference. The second derivation assumes polarized Gaussian light and a pulse much longer than the coherence time. In return it supplies C0 and shows what overlap does.

*Overlap in time.* For independent Gaussian fields, the integral of I_out² contains products of different passes. With q_m = ∫I(t) I(t − mτ) dt / J,

C²/C0² = Σ_jk w_j w_k q_|j−k|.

The additional terms come from interference, which has zero mean but fluctuates from point to point. A delay much longer than the coherence time does not remove them; in this model the delay must exceed the pulse length.

For a single-peaked pulse and weak overlap, the leading correction comes from neighbouring passes. Their products sum to

Σ w_k w_(k+1) = R T² + T⁴ R/(1 − R²)
= R T² [1 + (1 − R)/(1 + R)]
= 2R(1 − R)²/(1 + R).

Each pair occurs twice in the double sum, so the correction is q_1 g(R) with g = 4R(1 − R)²/(1 + R). At R = √2 − 1, g is 0.402. Its logarithmic derivative there is 1/R − 2/(1 − R) − 1/(1 + R) = −1.71, so its slope is −0.686. Weak overlap of neighbouring passes therefore raises the contrast and moves the best R upward. The minimum moves by minus this slope times q_1, divided by the second derivative of the main formula, 5.657. This is a shift of about +0.12 q_1 from the neighbour term alone. Passes m turns apart contribute q_m R^(m−1) g(R). For m = 2 the logarithmic derivative gains a term 1/R and becomes +0.71, so this term moves the best R downward, by about 0.02 q_2. For m = 3 the logarithmic derivative is +3.12 and the downward shift is larger, about 0.04 q_3; for m = 4 it is about 0.03 q_4. A single-peaked pulse with a low, long tail has q_1, q_2 and q_3 of similar size, and these terms cancel much of the neighbour shift: if all q_m equal q, the double sum is q + (1 − q) Σ w_k² and the best R does not move. A pulse with separate humps can have its best R below √2 − 1; if only q_1 and q_2 matter, this needs q_2 above about 6 q_1.

*Correlation in space.* Neither derivation applies if the loop returns exact copies of the beam. Every pass then prints the same pattern, and C = C0, however long the train is. This holds with overlap as well, because a lossless loop returns to each point all the energy that the input pulse carried there. Passes that are both partly correlated and overlapping depend on the phases of the beamsplitter and are not treated here. The loop must change the pattern on each turn. Suppose that it displaces the speckle in one direction by s grains per turn, and that the source is uniform and incoherent. A grain is the displacement at which the field correlation first reaches zero. Averaging the phase over the source, whose coordinate v runs from −1/2 to 1/2, gives the correlation between the fields of passes j and k:

μ_jk = ∫ exp[2πi s(j − k)v] dv = sin[πs(j − k)]/[πs(j − k)].

By the Gaussian moment rule, the covariance of the two normalized doses is C0²|μ_jk|². Without overlap in time,

C²/C0² = Σ_jk w_j w_k |μ_jk|².

For s = 1 all terms between different passes vanish and the main result returns. For s = 0 the sum is 1.

*Inversion.* A loop that merely inverts the pattern on each turn produces two patterns, one for even and one for odd passes. Take them as independent, which requires a point well away from the centre of inversion. The even passes carry

R + T² R/(1 − R²) = R + R(1 − R)/(1 + R) = 2R/(1 + R),

and the odd passes carry the rest, (1 − R)/(1 + R). The sum of two squares with fixed total is smallest when the shares are equal. This requires 2R = 1 − R, so R = 1/3 and C²/C0² = 1/2. The value √2 − 1 is lost when the pattern repeats after a few turns; for three or four independent patterns in rotation the best R is 0.366 or 0.386.

A wave simulation tested displacement, exact copies and overlap in time, but not inversion, at R = √2 − 1. It added the fields of 16 incoherent source points for 40,000 pulses, each divided into 16 independent time slices, and kept the first eight passes with their energies rescaled to a sum of one. For a shift of one grain it gave C²/C0² = 0.314, against 0.3137 from the formula. Exact copies gave 1.011, against 1. A half-grain shift gave 0.477, against 0.480. Independent patterns delayed by a quarter of the pulse length gave 0.614, against 0.607. All four agree within the 4% allowed for sampling and truncation.

**An example in the ArF regime**

Take a wavelength λ of 193.4 nm, a Gaussian spectrum with a full width at half maximum Δλ of 0.3 pm, a Gaussian pulse of 20 ns full width at half maximum, and a loop delay of 40 ns, which is a path of 12.0 m. The bandwidth in frequency is

Δν = c Δλ/λ² = 2.405 GHz,

where c is the speed of light. By Parseval's theorem τc is the integral of the squared normalized spectrum. For a Gaussian this is

τc = √(2 ln 2/π)/Δν = 0.276 ns.

The pulse has standard deviation σ = 20 ns/√(8 ln 2), and the Gaussian integrals give T_TIS = 2√π σ = 30.1 ns. Therefore

C0 = √(0.276/30.1) = 9.58%.

The double time integral for var W, with γ computed from the spectrum, gives the same figure. The value depends on the line shape: a Lorentzian line of the same width has τc = 1/(πΔν) = 0.132 ns and gives C0 = 6.6%. It also needs γ to depend on the time difference only. If the centre frequency drifts during the pulse, the measured line is wider than the instantaneous one that sets τc. With a linear drift that supplies half the variance of the same Gaussian line, C0 is about 11.3%, and the overlap terms shrink: the 20 ns loop below gives 0.583 instead of 0.644. The ideal loop reduces the contrast to 0.560 × 9.58% = 5.37%. If a resist point receives 40 pulses of equal dose with independent speckle, the contrast falls by a further √40, to 0.85% with the loop and 1.51% without it. Unequal doses, as under a scan slit with sloping edges, lower the effective number of pulses and give a smaller factor. These are contrasts of optical dose, before any blur in the resist, and they count only the speckle due to finite temporal coherence. A beam of area A_b and divergence solid angle Ω holds about A_bΩ/λ² spatial modes, which can add a contrast of order λ/√(A_bΩ), about 1.6% for a 12 mm square beam with 1 mrad divergence in each direction. A loop that shifts this beam by one grain per turn, about 0.2 mm, hardly changes A_bΩ and leaves this term almost as it is. Added in quadrature, the single-pulse contrast goes from 9.7% to 5.6%, a ratio of 0.58 rather than 0.56. If a resist point sees the same place in that pattern at every pulse, the factor √40 does not reduce it. If the point moves by a grain or more between pulses, as in a scan, even a fixed pattern is averaged by about √40.

For a Gaussian pulse the product of two displaced copies gives q_m = exp[−(mτ)²/(4σ²)]. At 40 ns, q_1 = 0.0039, and the contrast ratio changes from 0.5601 to 0.5615. A 20 ns loop has q_1 = 0.25. At the same R its ratio is 0.644, and its best R is 0.451. The neighbour estimate, 0.414 + 0.12 × 0.25 = 0.444, accounts for most of that shift. The stretched T_TIS is 95.5 ns for the longer loop and 72.6 ns for the shorter one.

The choice of R is forgiving. Near the minimum C²/C0² rises by 2√2 δ² for a reflectivity error δ. An error of 0.05 brings C/C0 to 0.566 if R is too high and 0.567 if it is too low.

**Beside real sources**

The parameters are rough values meant to lie in the regime of ArF lithography sources, not data for a particular laser. The assumption most exposed in a real device is that every turn gives a new pattern. With a shift of half a grain per turn, C/C0 at R = √2 − 1 is 0.693 instead of 0.560, and the best R moves to 0.478. Relay optics bear on this point: with a divergence of 1 mrad, a beam without them would spread by about 12 mm per turn, a perfectly aligned relay that images the beam upright returns exact copies and gives no reduction, and a relay that inverts the beam on each turn leads towards the two-pattern case. Adding a displacement d does not cure this: the map x → d − x returns every point to its place after two turns, so there are still only two patterns, with C²/C0² ≈ 0.515 at R = √2 − 1. A small loss matters less. If each turn transmits 94%, the throughput at R = √2 − 1 is 94.2%, C/C0 is 0.576, and the best R is 0.397. At 80% per turn C/C0 is 0.614 and the best R is 0.360. Incomplete polarization can lower C0 itself. If the two polarization components are independent at all time differences, a degree of polarization P splits the dose into two independent parts (1 ± P)/2, whose squares sum to (1 + P²)/2; for P = 0.9 this multiplies C0 by 0.951. If the weaker component is only a delayed copy of the stronger one, the same P leaves C0 unchanged. Incomplete polarization leaves C/C0 unchanged if the beamsplitter and loop treat both polarizations alike. Setting R near 0.41 when the reflected light leaves first, or near 0.59 when the transmitted light leaves first, is thus a sound rule for a low-loss loop whose turns each displace the speckle by about a grain or more in the same direction, so that the displacement accumulates. The rule is for a single loop. If two loops in series shift by the same grain in the same direction, passes with the same total number of turns print the same pattern; without overlap in time the best R is then 0.50 for both and C/C0 = 0.430, against 0.314 if all passes were independent. A second loop also receives a train of humps: for independent passes, the 20 ns Gaussian pulse and delays of 40 and 80 ns, the best values are 0.387 and 0.452, with C/C0 = 0.366. The ratio 0.56 also needs a delay long enough that the passes do not overlap, and how long that is depends on the pulse shape. A Gaussian pulse needs about twice its full width at half maximum; for the 20 ns Gaussian pulse a 25 ns loop gives C/C0 = 0.600, with its best R at 0.429. A flat-top pulse needs only one width. A pulse that rises at once and decays exponentially, with the same 20 ns width, still has C/C0 = 0.653 at a 40 ns delay, with its best R at 0.449.

Table of computed values

```
Optimal reflectivity, numerical: 0.414214
sqrt(2)-1: 0.414214
C^2/C0^2 at optimum: 0.313708
C/C0 at optimum: 0.5601
Equivalent number of equal patterns: 3.1877
C/C0 at R = 0.5: 0.5774
Second derivative of C^2/C0^2 at optimum: 5.657
First five pass energies: 0.4142 0.3431 0.1421 0.0589 0.0244
Optimal R, transmitted light first: 0.5858
Optimal R, pattern only inverted each turn: 0.3333
C^2/C0^2, pattern only inverted each turn: 0.5000
Simulated C^2/C0^2, independent patterns: 0.314
Simulated C^2/C0^2, exact delayed copies: 1.011
Simulated C^2/C0^2, half-grain shift: 0.477
Predicted C^2/C0^2, half-grain shift: 0.480
Simulated C^2/C0^2, overlapping pulses: 0.614
Predicted C^2/C0^2, overlapping pulses: 0.607
Example wavelength: 193.4 nm
Example bandwidth (FWHM): 0.3 pm
Bandwidth in frequency: 2.405 GHz
Coherence time: 0.276 ns
Input pulse FWHM: 20.0 ns
Input pulse TIS duration: 30.11 ns
Loop delay: 40.0 ns
Loop path: 11.99 m
Delay / coherence time: 144.8
Single-pulse contrast C0, formula: 9.579 %
Single-pulse contrast C0, double integral: 9.579 %
Contrast after ideal loop: 5.365 %
Pulses per resist point: 40
Dose contrast without loop: 1.515 %
Dose contrast with ideal loop: 0.848 %
Neighbour overlap q, 40 ns loop: 0.00391
C/C0 with overlap, 40 ns loop: 0.5615
Optimal R with overlap, 40 ns loop: 0.4147
Stretched TIS duration, 40 ns loop: 95.50 ns
Neighbour overlap q, 20 ns loop: 0.2500
C/C0 with overlap, 20 ns loop: 0.6441
Optimal R with overlap, 20 ns loop: 0.4505
Stretched TIS duration, 20 ns loop: 72.57 ns
Loop transmission per turn in loss estimate: 0.94
Energy throughput with loss at sqrt(2)-1: 0.9424
C/C0 with loss at sqrt(2)-1: 0.5755
Optimal R with loss: 0.3973
C/C0 with loss at its own optimum: 0.5748
C/C0, half-grain shift, at sqrt(2)-1: 0.6928
Optimal R, half-grain shift: 0.4777
C/C0, half-grain shift, at its own optimum: 0.6867
Reflectivity error considered: 0.05
C/C0 with R too high by this error: 0.5662
C/C0 with R too low by this error: 0.5666
Degree of polarization considered: 0.90
Factor on C0 from partial polarization: 0.9513
Beam divergence considered: 1.0 mrad
Beam spread per turn without relay optics: 12.0 mm
```
